# The Scharifker-Hills Transient for Instantaneous Nucleation and Its Dimensionless Maximum, part 2

An electrode receives $N$ nuclei per unit area at $t=0$, placed independently at random; no more form. They are hemispheres of radius $r(t)$, starting from negligible size on an otherwise inert plane. Ions of charge $z$, bulk density $c$ and diffusion coefficient $D$ arrive by diffusion alone and are discharged at once, so their density $u$ is zero at the metal. Each adds the volume $v$. Distance from a nucleus's centre is $\rho$. Units are angstrom, second and elementary charge (e); deposition current is positive.

The first derivation assumed a steady diffusion field, giving the radius and the current $I_1$ into one isolated nucleus:

$$
r^2=2cvDt. \tag{5}
$$

$$
I_1=z\,(2\pi r^2)\frac{Dc}{r}=2\pi zDc\,r=2\pi zDc\,(2cvDt)^{1/2}. \tag{6}
$$

The planar current density is

$$
P(t)=zc\left(\frac{D}{\pi t}\right)^{1/2}. \tag{4}
$$

Each nucleus is replaced by a disc (zone) of radius $\delta$ that carries $I_1$ at current density $P$:

$$
\delta^2=kDt,\qquad k=(8\pi cv)^{1/2}. \tag{7}
$$

The closure for the total current density counts overlaps once, $S$ being the fraction of the electrode covered by discs:

$$
I(t)=P(t)\,S(t), \tag{9}
$$

Multiplying the independent probabilities that each nucleus leaves a point uncovered gave

$$
S=1-e^{-\pi N\delta^2}=1-e^{-x},\qquad x=\pi NkDt. \tag{10}
$$

Hence

$$
I(t)=zc\left(\frac{D}{\pi t}\right)^{1/2}\left[1-e^{-\pi NkDt}\right],\qquad k=(8\pi cv)^{1/2}. \tag{1}
$$

The maximum, of height $I_m$ at time $t_m$, lies at $x_m=\pi NkDt_m$, the positive root of

$$
e^{x}=1+2x,\qquad x_m=1.2564. \tag{2}
$$

It satisfies

$$
\frac{I_m^2t_m}{z^2c^2D}=\frac{4x_m^2}{\pi(1+2x_m)^2}=0.1629. \tag{3}
$$

The numerical case has $z=2$, $c=3\times10^{-5}$ Å$^{-3}$, $D=10^{11}$ Å$^2$/s, $v=12$ Å$^3$ and $N=10^{-10}$ Å$^{-2}$, so $cv=3.6\times10^{-4}$ and $k=0.0951$.

The second derivation keeps $P$ and the closure, drops the steady field, and obtains $S$ from a differential balance.

### Growth without a steady field

Let the ion density around the nucleus obey the full diffusion equation outside the moving surface $\rho=r(t)$:

$$
\frac{\partial u}{\partial t}=D\left(\frac{\partial^2u}{\partial\rho^2}+\frac2\rho\frac{\partial u}{\partial\rho}\right),\qquad u(r,t)=0,\qquad u(\infty,t)=c .
$$

The surface advances by the volume of the arriving ions:

$$
\frac{dr}{dt}=vD\left.\frac{\partial u}{\partial\rho}\right|_{\rho=r}. \tag{14}
$$

The moving surface sweeps up no additional ions, because the density there is zero. The liquid is taken to be at rest, so any flow caused by the growing metal is neglected.

If the nucleus starts from zero radius, the parameters supply no fixed length that could enter the growth law: the density $c$ enters the equations through the ratio $u/c$ and the dimensionless product $cv$. The radius must then be proportional to $(Dt)^{1/2}$. Put

$$
r=s_0(Dt)^{1/2},\qquad s=\frac{\rho}{(Dt)^{1/2}},\qquad u=cf(s).
$$

Since $\partial s/\partial t=-s/(2t)$, the diffusion equation becomes

$$
-\frac{s}{2t}f'=\frac{1}{t}\left(f''+\frac2sf'\right)\quad\Longrightarrow\quad\frac{f''}{f'}=-\frac2s-\frac s2 .
$$

Integration gives $f'=Bs^{-2}e^{-s^2/4}$. As $f$ rises from 0 at $s_0$ to 1 at infinity, the constant is

$$
B=\frac1G,\qquad G=\int_{s_0}^{\infty}s^{-2}e^{-s^2/4}\,ds .
$$

In (14) the left side is $\tfrac12s_0(D/t)^{1/2}$ and the right side is $vDc\,f'(s_0)/(Dt)^{1/2}=cv\,(D/t)^{1/2}f'(s_0)$. The common factor cancels and leaves

$$
\frac{s_0}{2}=cv\,\frac{e^{-s_0^2/4}}{s_0^2\,G}. \tag{15}
$$

This determines $s_0$ for a given $cv$ below 1. The restriction follows from $s^{-2}<s/s_0^3$ for $s>s_0$, which gives $G<2e^{-s_0^2/4}/s_0^3$ and hence $cv<1$ in (15). A dilute solution satisfies it easily. For small $cv$ an integration by parts gives

$$
G=\frac{e^{-s_0^2/4}}{s_0}-\frac12\int_{s_0}^\infty e^{-s^2/4}\,ds=\frac1{s_0}-\frac{\sqrt\pi}{2}+O(s_0),
$$

because $\int_0^\infty e^{-s^2/4}ds=\sqrt\pi$. Equation (15), multiplied by $2s_0^2G$, then reads

$$
s_0^2\left(1-\frac{\sqrt\pi}{2}s_0\right)=2cv+\ldots\quad\Longrightarrow\quad s_0^2=2cv\left(1+\frac{\sqrt\pi}{2}s_0+\ldots\right).
$$

The omitted terms are smaller by a further factor $s_0$. In the correction one may insert the leading value $s_0=(2cv)^{1/2}=k/(2\sqrt\pi)$, which gives

$$
s_0^2=2cv\left(1+\frac k4+\ldots\right). \tag{16}
$$

The steady law is the leading term. The correction is positive because the real concentration profile is steeper than the steady one: at any finite time the depletion has not spread to infinity.

For the parameters of the numerical case, $2cv=7.20\times10^{-4}$, while the solution of (15) is $s_0^2=7.37\times10^{-4}$, larger by 2.4%. The estimate $k/4=0.0951/4$ accounts for this difference. A time-dependent calculation that starts from a small nucleus in a uniform solution approaches the same growth rate, $7.37\times10^{-4}$, without assuming similarity.

### The extended fraction

The current into one nucleus can be found by counting deposited atoms. The hemisphere gains the volume $2\pi r^2\,dr/dt$ per unit time, each atom occupies $v$, and each ion brings the charge $z$:

$$
I_1=\frac zv\,2\pi s_0^2Dt\;\frac{s_0}{2}\left(\frac Dt\right)^{1/2}=\frac{\pi z s_0^3}{v}D^{3/2}t^{1/2}. \tag{17}
$$

Define the extended fraction $E$ as the current density that $N$ non-interacting nuclei would carry, divided by the planar current density:

$$
E=\frac{NI_1}{P}=N\,\frac{\pi zs_0^3D^{3/2}t^{1/2}}{v}\,\frac{(\pi t)^{1/2}}{zcD^{1/2}}=\pi Nk'Dt,\qquad k'=\frac{\sqrt\pi\,s_0^3}{cv}. \tag{18}
$$

It is again linear in time. The constant $k'$ replaces $k$, and (16) relates them. Since $s_0^3=(2cv)^{3/2}(1+k/4+\ldots)^{3/2}$,

$$
k'=\sqrt\pi\,2^{3/2}(cv)^{1/2}\left(1+\frac{3k}{8}+\ldots\right)=k\left(1+\frac{3k}{8}+\ldots\right). \tag{19}
$$

Numerical solutions of (15) at a much smaller $cv$ give 0.250 and 0.376 for the coefficients of $k$ in (16) and (19), in agreement with $1/4$ and $3/8$. In the numerical case $k'=0.0986$ and $k=0.0951$.

### A balance for the covered fraction

Each nucleus owns a zone of area $E/N$, so $E$ is the sum of all zone areas per unit electrode area. Let the zones grow slightly, so that this sum increases by $dE$. The new area consists of a thin ring around each zone. A part of it falls on surface that other zones already cover, and the rest is newly covered.

The other nuclei are placed independently of the one whose ring is considered. A point on the ring therefore has the same chance of lying outside all other zones as an arbitrary point of the electrode has of being uncovered, namely $1-S$. The omission of one nucleus from the count does not matter on a large electrode. Overlaps between two new rings are of second order in $dE$. Hence

$$
dS=(1-S)\,dE. \tag{20}
$$

With $S=0$ at $E=0$, integration gives $-\ln(1-S)=E$, or

$$
S=1-e^{-E}. \tag{21}
$$

The current density is

$$
I=zc\left(\frac D{\pi t}\right)^{1/2}\left[1-e^{-\pi Nk'Dt}\right],
$$

which becomes the transient (1) when $cv$ is small and $k'\to k$.

### The maximum in terms of the covered fraction

The logarithm of $I=PS$ changes with the logarithm of time at the rate

$$
\frac{d\ln I}{d\ln t}=-\frac12+\frac{t}{S}\frac{dS}{dt}.
$$

The first term comes from $P\propto t^{-1/2}$. For the second, $E\propto t$ implies $t\,dE/dt=E$, and (20) gives $t\,dS/dt=(1-S)E$. With $E=-\ln(1-S)$,

$$
\frac{d\ln I}{d\ln t}=\frac{\varphi(S)}{S},\qquad \varphi(S)=-(1-S)\ln(1-S)-\frac S2 . \tag{22}
$$

At the start $\varphi(0)=0$ and $\varphi'(0)=\tfrac12$, so the current rises. The second derivative, $-1/(1-S)$, is negative, and $\varphi\to-\tfrac12$ as $S\to1$. There is therefore one zero between 0 and 1, at which the current passes from rising to falling:

$$
-(1-S_m)\ln(1-S_m)=\frac{S_m}{2},\qquad S_m=0.7153. \tag{23}
$$

The height needs no further algebra. Since $P^2t=z^2c^2D/\pi$ at every time,

$$
\frac{I_m^2t_m}{z^2c^2D}=\frac{S_m^2}{\pi}=\frac{0.7153^2}{\pi}=0.1629. \tag{24}
$$

This agrees with the first derivation. To see it in symbols, write (23) as $(1-S_m)E_m=S_m/2$ and solve for $S_m=2E_m/(1+2E_m)$. Together with $1-S_m=e^{-E_m}$ this gives $e^{E_m}=1+2E_m$. Thus $E_m=x_m$, and (24) is (3).

Equation (24) gives the constant a direct meaning: it is the square of the covered fraction at the peak, divided by $\pi$. The peak comes when the covered fraction, which at first grows in proportion to $t$, has slowed to a local growth as $t^{1/2}$. It then just balances the decay of the planar current.

### What each derivation assumes about growth

The first derivation needs $(cv)^{1/2}\ll1$, because it uses a steady field. The second solves for the time-dependent field instead. It still neglects any flow caused by the growing metal, so it too is meant for small $cv$. The position and height of the peak depend on which growth law is used. For the numerical case they are

| Growth law | $t_m$ (s) | $I_m$ (e Å$^{-2}$ s$^{-1}$) | $I_m^2t_m/(z^2c^2D)$ |
|---|---|---|---|
| steady | 0.4205 | 11.81 | 0.1629 |
| similarity | 0.4056 | 12.02 | 0.1629 |

The peak moves to a time 3.5% earlier and rises by 1.8%, relative to the steady values, while the product does not change. The reason is visible in the second derivation: (22) uses the proportionality $E\propto t$ and not its coefficient.

The same argument shows when the constant would change. If the extended fraction grew as $t^p$, then $t\,dE/dt=pE$, and the first term of $\varphi$ would be multiplied by $p$. The condition for the peak would become $e^{E}=1+2pE$. The initial slope of $\varphi$ would be $p-\tfrac12$, so for $p\le\tfrac12$ there would be no maximum. The value 0.1629 belongs to $p=1$, which is the case treated here: randomly placed hemispherical nuclei of equal age that grow under diffusion control.

### What both assume about placement

The first derivation uses independence to multiply probabilities, the second to equate the surroundings of a ring with those of an arbitrary point. Neither argument holds for an ordered array.

Take nuclei on a square lattice with spacing 1, so that $N=1$, and zones of radius $R$, so that $E=\pi R^2$. Until the zones touch at $R=\tfrac12$ there is no overlap, $S=E$, and the model current still rises as $t^{1/2}$. For $\tfrac12<R<1/\sqrt2$ each disc extends beyond the four sides of its own square cell. The part beyond one side is a circular sector of half-angle $\arccos[1/(2R)]$ less a triangle of height $\tfrac12$ and base $2(R^2-\tfrac14)^{1/2}$. Every point of a cell is nearest to the nucleus of that cell, so the discs of neighbouring nuclei cover nothing there that its own disc leaves bare. The covered fraction is therefore the part of the disc that remains inside its cell:

$$
S=\pi R^2-4\left[R^2\arccos\frac1{2R}-\frac12\left(R^2-\frac14\right)^{1/2}\right].
$$

At larger $R$ the surface is fully covered and the current falls. Since $I\propto S/R$, the peak is the maximum of this ratio. It lies at $E=0.939$, and the relation $I_m^2t_m/(z^2c^2D)=S_m^2/\pi$ gives 0.248. This is 52% above the value for random placement. In the model, order delays the overlap of the discs, so they cover more of the surface at the peak.

Within the model, applying the formula $D=I_m^2t_m/(0.1629\,z^2c^2)$ to a square array would overestimate $D$ by the same 52%. This number should not be used to correct a measured $D$. The discs touch when $kDt=\tfrac14$, and the diffusion length $(Dt)^{1/2}=1/(2k^{1/2})$ is then already 1.6 lattice spacings for the $k$ of the numerical case. In three dimensions the nuclei therefore compete for ions before their discs meet, which the closure leaves out.

### What neither derivation establishes

Both derivations rest on the closure $I=PS$, and their agreement is no evidence for it. Its first correction to independent growth can be compared with a mean-field estimate for small $cv$.

In the closure, the current per nucleus is reduced by the factor $(1-e^{-x})/x=1-x/2+\ldots$. For the estimate, spread the ion consumption of the other nuclei evenly over the electrode. For random placement this gives their mean effect at leading order. They consume $2\pi NDc\,r(t')$ ions per unit area and time. Ions removed at a reflecting plane at time $t'$ lower the density there at time $t$ by the amount removed per unit area, divided by $[\pi D(t-t')]^{1/2}$. With $r=(2cvDt')^{1/2}$ the relative depletion at the electrode is

$$
\frac{\Delta c}{c}=\frac{2\pi ND(2cvD)^{1/2}}{(\pi D)^{1/2}}\int_0^t\frac{t'^{1/2}\,dt'}{(t-t')^{1/2}} .
$$

The substitution $t'=t\sin^2\alpha$ turns the integral into $2t\int_0^{\pi/2}\sin^2\alpha\,d\alpha=\pi t/2$. With $(2cv)^{1/2}=k/(2\sqrt\pi)$ the result is $\Delta c/c=\pi NkDt/2=x/2$.

The depletion also slows the growth. From $d(r^2)/dt=2cvD(1-x/2)$ and $x\propto t$ follows $r^2=2cvDt(1-x/4)$, so $r$ is reduced by the factor $1-x/8$. The current of a nucleus is proportional to the surrounding density times $r$, and its reduction factor is

$$
\left(1-\frac x2\right)\left(1-\frac x8\right)=1-\frac{5x}{8}+\ldots
$$

The closure gives $x/2$ in place of $5x/8$. Its $x/2$ equals the loss of supply for nuclei that keep their isolated radius, so the difference is the smaller size that the nuclei have reached. The agreement with the loss of supply is special to $I_1\propto t^{1/2}$. For nuclei of fixed size the integral is $\int_0^t(t-t')^{-1/2}dt'=2t^{1/2}$ and the same estimate gives a depletion $(2/\pi)E$, while the closure still gives $E/2$. This expansion holds for $x\ll1$ and does not give the error at the peak, where $x=1.26$. Integrated numerically up to the peak, the same mean-field equations give 0.144 for $I_m^2t_m/(z^2c^2D)$, about 12% below the closure. They leave out the discreteness of the nuclei, which matters at finite $k$, so this number shows the possible size of the error and is not a corrected value. The value 0.1629 is thus a property of the planar-zone model, and the numerical output below confirms it as such. A value for the full three-dimensional problem would require solving the diffusion equation for many interacting nuclei.

## Computed results

```
Ion charge z = 2 e
Ion density c = 3.00e-05 angstrom^-3
Diffusion coefficient D = 1.00e+11 angstrom^2/s
Volume per deposited atom v = 12.0 angstrom^3
Nucleus density N = 1.00e-10 angstrom^-2
Volume ratio c v = 3.600e-04 (dimensionless)
Zone constant k = 0.09512 (dimensionless)
Planar flux, discretized, D=t=c=1: 0.56418
Planar flux, 1/sqrt(pi): 0.56419
Quasi-steady r^2/(D t) = 7.2000e-04 (dimensionless)
Similarity r^2/(D t) = 7.3748e-04 (dimensionless)
Simulated d(r^2)/d(D t) = 7.3737e-04 (dimensionless)
Similarity growth constant s0 = 0.02716 (dimensionless)
Slope of r^2 correction in k = 0.2503
Slope of zone correction in k = 0.3755
Peak position x_m = 1.256431 (dimensionless)
Zone-covered fraction at peak = 0.71533
Same fraction from random discs = 0.7135
Height factor I_m/(z D c sqrt(k N)) = 0.63817
Product I_m^2 t_m/(z^2 c^2 D) = 0.16288
Reduced prefactor 1/(1-exp(-x_m))^2 = 1.9543
Peak time t_m = 0.4205 s
Peak time by direct search = 0.4205 s
Peak current I_m = 11.809 e/(angstrom^2 s)
Peak current by direct search = 11.809 e/(angstrom^2 s)
Peak current converted = 18.92 mA/cm^2
Nucleus radius at peak = 5502 angstrom
Zone radius at peak = 63240 angstrom
Length 1/sqrt(N) = 100000 angstrom
Diffusion length sqrt(pi D t_m) = 363441 angstrom
Metal-covered fraction at peak = 0.00947
Zone constant, similarity growth = 0.09860
Peak time, similarity growth = 0.4056 s
Peak current, similarity growth = 12.024 e/(angstrom^2 s)
Product, similarity growth = 0.16288
Early ratio I/(N I_1) at t = 1e-4 t_m: 0.99994
Late ratio to planar flux at t = 50 t_m: 1.00003
(I/I_m)^2 at t/t_m = 0.25: 0.5680
(I/I_m)^2 at t/t_m = 0.50: 0.8504
(I/I_m)^2 at t/t_m = 1.00: 1.0000
(I/I_m)^2 at t/t_m = 2.00: 0.8252
(I/I_m)^2 at t/t_m = 4.00: 0.4822
Square lattice: peak position x = 0.9386
Square lattice: product = 0.2483
```
